# Noise and anharmonic bias in bond lengths and frequencies from Monte Carlo energies: a numerical check

```python
"""
Parabola fitted to n noisy energies on an equally spaced grid of total width w.
Result under test, for a grid centred on the true minimum R0:
  s_R        = sigma/(k w)   * sqrt(12(n-1)/(n(n+1)))
  s_om/om    = sigma/(k w^2) * sqrt(180(n-1)^3/(n(n+1)(n^2-4)))
  bias_R     = -g w^2 (3n^2-7)/(120 k (n-1)^2)
  bias_om/om =  h w^2 (3n^2-13)/(336 k (n-1)^2)
and the widths minimising the two mean square errors.
sigma: standard deviation of each energy; k, g, h: second, third and fourth
derivatives of the energy at R0; om: harmonic frequency. Atomic units inside.
Example: breathing mode of equilateral H3+ (side R), CCSD/cc-pVTZ, which is
full CI in this basis for two electrons; the noise is synthetic and Gaussian.
"""
import numpy as np
from numpy.polynomial import Chebyshev
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse.linalg import eigsh
from pyscf import gto, scf, cc, ao2mo, hessian

MASS = constants.value('proton-electron mass ratio')
TO_CM = constants.value('hartree-inverse meter relationship') / 100
TO_PM = constants.value('Bohr radius') * 1e12
ANGLES = 2 * np.pi * np.arange(3) / 3
DIRECTIONS = np.column_stack([np.cos(ANGLES), np.sin(ANGLES), np.zeros(3)])


def close(value, reference, rel):
    return abs(value - reference) <= rel * abs(reference)


def hartree_fock(side, basis):
    xyz = DIRECTIONS * side / np.sqrt(3)
    mol = gto.M(atom=[['H', tuple(p)] for p in xyz], unit='Bohr',
                charge=1, spin=0, basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-12
    mf.kernel()
    assert mf.converged
    return mf


def ccsd_energy(side):
    solver = cc.CCSD(hartree_fock(side, 'cc-pvtz'))
    solver.conv_tol = 1e-11
    solver.conv_tol_normt = 1e-8
    solver.max_cycle = 200
    solver.kernel()
    assert solver.converged
    return solver.e_tot


# ---------- closed formulas ----------
def noise_R(n, w, sigma, k):
    return sigma / (k * w) * np.sqrt(12 * (n - 1) / (n * (n + 1)))


def noise_om(n, w, sigma, k):
    return sigma / (k * w**2) * np.sqrt(
        180 * (n - 1)**3 / (n * (n + 1) * (n**2 - 4)))


def bias_R(n, w, k, g):
    return -g * w**2 * (3 * n**2 - 7) / (120 * k * (n - 1)**2)


def bias_om(n, w, k, h):
    return h * w**2 * (3 * n**2 - 13) / (336 * k * (n - 1)**2)


def best_width_R(n, sigma, k, g):
    return (noise_R(n, 1, sigma, k)**2 / (2 * bias_R(n, 1, k, g)**2))**(1 / 6)


def best_width_om(n, sigma, k, h):
    return (noise_om(n, 1, sigma, k) / abs(bias_om(n, 1, k, h)))**0.25


# ---------- explicit least squares ----------
def grid_and_solver(n, w):
    u = w * np.linspace(-0.5, 0.5, n)
    return u, np.linalg.pinv(np.column_stack([np.ones(n), u, u**2 / 2]))


# Closed sums against explicit least squares on monomials, unit width and k=1.
for n in range(3, 13):
    u, solver = grid_and_solver(n, 1.0)
    cov = solver @ solver.T
    assert abs(cov[1, 2]) < 1e-10
    assert close(np.sqrt(cov[1, 1]), noise_R(n, 1, 1, 1), 1e-9)
    assert close(np.sqrt(cov[2, 2]) / 2, noise_om(n, 1, 1, 1), 1e-9)
    assert close(-(solver @ (u**3 / 6))[1], bias_R(n, 1, 1, 1), 1e-9)
    assert close((solver @ (u**4 / 24))[2] / 2, bias_om(n, 1, 1, 1), 1e-9)

# ---------- noise-free curve of H3+ ----------
low, high, n_nodes = 1.25, 2.05, 11
nodes = np.cos(np.pi * (np.arange(n_nodes) + 0.5) / n_nodes)
sides = (low + high) / 2 + (high - low) / 2 * nodes
curve = Chebyshev.fit(sides, [ccsd_energy(s) for s in sides],
                      n_nodes - 1, domain=[low, high])
R0 = brentq(curve.deriv(1), 1.5, 1.8, xtol=1e-13)
k, g, h = [float(curve.deriv(m)(R0)) for m in (2, 3, 4)]
omega = np.sqrt(k / MASS)

# Derivatives against finite differences of directly computed energies.
step = 0.05
e = np.array([ccsd_energy(R0 + j * step) for j in (-2, -1, 0, 1, 2)])
assert np.max(abs(e - curve(R0 + step * np.arange(-2, 3)))) < 1e-8
assert close(e @ [-1, 16, -30, 16, -1] / (12 * step**2), k, 1e-3)
assert close(e @ [-1, 2, 0, -2, 1] / (2 * step**3), g, 0.03)
assert close(e @ [1, -4, 6, -4, 1] / step**4, h, 0.06)

# CCSD against the lowest root of the full two-electron Hamiltonian.
mf = hartree_fock(R0, 'cc-pvtz')
orb = mf.mo_coeff
n_orb = orb.shape[1]
one = orb.T @ mf.get_hcore() @ orb
two = ao2mo.restore(1, ao2mo.kernel(mf.mol, orb), n_orb)
ham = two.transpose(0, 2, 1, 3).reshape(n_orb**2, n_orb**2)
ham = ham + np.kron(one, np.eye(n_orb)) + np.kron(np.eye(n_orb), one)
start = np.zeros(n_orb**2)
start[0] = 1
root = eigsh(ham, k=1, which='SA', v0=start, ncv=40, tol=1e-10)[0][0]
fci_gap = abs(root + mf.mol.energy_nuc() - e[2])
assert fci_gap < 1e-7

# Breathing is a normal mode with mass m_p: full Hessian in a small basis.
small = hartree_fock(R0, '6-31g')
full = small.Hessian().kernel().transpose(0, 2, 1, 3).reshape(9, 9)
mode = (DIRECTIONS / np.sqrt(3)).ravel()
d = 0.01
k_small = (hartree_fock(R0 + d, '6-31g').e_tot - 2 * small.e_tot
           + hartree_fock(R0 - d, '6-31g').e_tot) / d**2
assert np.max(abs(full @ mode - k_small * mode)) < 2e-3 * k_small


# ---------- fits of the computed curve ----------
def fit_curve(n, w, sigma, centre=R0):
    """Bias and linearised noise of R and of om/omega, from the design matrix."""
    u, solver = grid_and_solver(n, w)
    _, b, kap = solver @ curve(centre + u)
    cov = sigma**2 * solver @ solver.T
    grad = np.array([0, -1 / kap, b / kap**2])
    om = np.sqrt(kap / MASS)
    return (centre - b / kap - R0, np.sqrt(grad @ cov @ grad),
            om / omega - 1, om / omega * np.sqrt(cov[2, 2]) / (2 * kap))


def rms_R(n, w, sigma):
    return np.hypot(*fit_curve(n, w, sigma)[:2])


def rms_om(n, w, sigma):
    return np.hypot(*fit_curve(n, w, sigma)[2:])


def search(rms, n, sigma, guess):
    res = minimize_scalar(lambda w: np.log(rms(n, w, sigma)), method='bounded',
                          bounds=(0.4 * guess, 2.5 * guess),
                          options={'xatol': 1e-7})
    return res.x, np.exp(res.fun)


n, sigma = 5, 2e-5
wR, wO = best_width_R(n, sigma, k, g), best_width_om(n, sigma, k, h)
wR_num, bestR_num = search(rms_R, n, sigma, wR)
wO_num, bestO_num = search(rms_om, n, sigma, wO)
sR, bR = noise_R(n, wR, sigma, k), bias_R(n, wR, k, g)
sO, bO = noise_om(n, wO, sigma, k), bias_om(n, wO, k, h)
assert close(wR_num, wR, 0.03) and close(wO_num, wO, 0.03)
assert close(bestR_num, np.sqrt(1.5) * sR, 0.03)
assert close(bestO_num, np.sqrt(2) * sO, 0.03)
assert close(fit_curve(n, wR, sigma)[0], bR, 0.03)
assert close(fit_curve(n, wO, sigma)[2], bO, 0.05)

# Scaling: sigma/8 halves the best width for R, sigma/16 that for omega.
ratio_R = wR_num / search(rms_R, n, sigma / 8, wR / 2)[0]
ratio_O = wO_num / search(rms_om, n, sigma / 16, wO / 2)[0]
assert close(ratio_R, 2, 0.03) and close(ratio_O, 2, 0.03)

# Random sampling of complete noisy fits at the two best widths.
rng = np.random.default_rng(7)
n_samples = 200000


def sample(w, centre, energy):
    u, solver = grid_and_solver(n, w)
    data = energy(centre + u)[:, None] + sigma * rng.normal(size=(n, n_samples))
    _, b, kap = solver @ data
    assert kap.min() > 0
    return centre - b / kap - R0, np.sqrt(kap / MASS) / omega - 1


mcR = sample(wR, R0, curve)[0]
mcO = sample(wO, R0, curve)[1]
assert close(mcR.std(), sR, 0.04) and close(mcO.std(), sO, 0.03)
assert abs(mcR.mean() - bR) < 0.05 * sR
assert abs(mcO.mean() - bO) < 0.05 * sO


# Grid off centre by delta: noise of R, shift of omega, noise-free bias of R.
def noise_R_off(w, delta):
    return np.hypot(noise_R(n, w, sigma, k),
                    2 * delta * noise_om(n, w, sigma, k))


w_test = 1.5 * wR
off = sample(w_test, R0 + 0.2 * w_test,
             lambda r: k * (r - R0)**2 / 2)[0]
assert close(off.std(), noise_R_off(w_test, 0.2 * w_test), 0.03)
assert off.std() > 1.3 * noise_R(n, w_test, sigma, k)
delta = 0.01
plus = fit_curve(n, wO, sigma, R0 + delta)
minus = fit_curve(n, wO, sigma, R0 - delta)
shift_O = g * delta / (2 * k)
assert close((plus[2] - minus[2]) / 2, shift_O, 0.05)
plus = fit_curve(n, wR, sigma, R0 + delta)
minus = fit_curve(n, wR, sigma, R0 - delta)
bR_off = bR + g * delta**2 / (2 * k)
assert abs((plus[0] + minus[0]) / 2 - bR_off) < 0.05 * abs(bR)

# Fixed total sampling: sigma^2 proportional to n.
budget = {}
for m in (3, 5, 9):
    s = sigma * np.sqrt(m / n)
    gR, gO = best_width_R(m, s, k, g), best_width_om(m, s, k, h)
    budget[m] = (search(rms_R, m, s, gR)[1], search(rms_om, m, s, gO)[1])
    assert close(budget[m][0], np.sqrt(1.5) * noise_R(m, gR, s, k), 0.03)
    assert close(budget[m][1], np.sqrt(2) * noise_om(m, gO, s, k), 0.03)
assert budget[3][0] < budget[5][0] < budget[9][0]
assert budget[3][1] < budget[5][1] < budget[9][1]

cm = omega * TO_CM
print(f"number of points n: {n}")
print(f"energy error sigma: {sigma:.1e} hartree")
print(f"proton mass: {MASS:.3f} electron masses")
print(f"H3+ minimum R0: {R0:.5f} bohr")
print(f"energy at R0: {e[2]:.6f} hartree")
print(f"|CCSD - full CI| at R0: {fci_gap:.1e} hartree")
print(f"k: {k:.5f} hartree/bohr^2")
print(f"g: {g:.4f} hartree/bohr^3")
print(f"h: {h:.3f} hartree/bohr^4")
print(f"harmonic breathing frequency: {cm:.1f} cm^-1")
print(f"A  = s_R*w: {noise_R(n, 1, sigma, k):.4e} bohr^2")
print(f"B  = |bias_R|/w^2: {abs(bias_R(n, 1, k, g)):.5f} bohr^-1")
print(f"A' = (s_om/om)*w^2: {noise_om(n, 1, sigma, k):.4e} bohr^2")
print(f"B' = |bias_om/om|/w^2: {abs(bias_om(n, 1, k, h)):.5f} bohr^-2")
print(f"best width for R, formula: {wR:.4f} bohr")
print(f"best width for R, numerical search: {wR_num:.4f} bohr")
print(f"  noise of R there: {sR:.3e} bohr")
print(f"  bias of R there: {bR:.3e} bohr")
print(f"  rms error of R, formula: {np.hypot(sR, bR):.3e} bohr")
print(f"  the same: {np.hypot(sR, bR) * TO_PM:.4f} pm")
print(f"  sampled noise of R: {mcR.std():.3e} bohr")
print(f"  sampled bias of R: {mcR.mean():.3e} bohr")
print(f"  s_kappa/k there: {2 * noise_om(n, wR, sigma, k):.4f}")
print(f"  k w^2/8 over sigma there: {k * wR**2 / 8 / sigma:.1f}")
print(f"best width for omega, formula: {wO:.4f} bohr")
print(f"best width for omega, numerical search: {wO_num:.4f} bohr")
print(f"  noise of omega there: {sO * cm:.2f} cm^-1")
print(f"  bias of omega there: {bO * cm:.2f} cm^-1")
print(f"  rms error of omega, formula: {np.hypot(sO, bO) * cm:.2f} cm^-1")
print(f"  relative rms error of omega: {100 * np.hypot(sO, bO):.3f} percent")
print(f"  sampled noise of omega: {mcO.std() * cm:.2f} cm^-1")
print(f"  sampled bias of omega: {mcO.mean() * cm:.2f} cm^-1")
print(f"  k w^2/8 over sigma there: {k * wO**2 / 8 / sigma:.1f}")
print(f"rms error of R at omega's width: {rms_R(n, wO, sigma):.3e} bohr")
print(f"rms error of omega at R's width: {rms_om(n, wR, sigma) * cm:.1f} cm^-1")
# Linearised noise. At half the best width for R, s_kappa/k is about 0.30, so
# the linearised value doesn't give the rms error of complete noisy fits there.
for f in (0.5, 2.0):
    print(f"linearised rms R at {f} x its best width: {rms_R(n, f*wR, sigma):.3e} bohr")
    print(f"rms omega at {f} x its best width: "
          f"{rms_om(n, f * wO, sigma) * cm:.2f} cm^-1")
print(f"width ratio for R when sigma falls 8-fold: {ratio_R:.3f}")
print(f"width ratio for omega when sigma falls 16-fold: {ratio_O:.3f}")
print(f"centring error delta: {delta:.3f} bohr")
print(f"  omega shift g*delta/(2k): {shift_O * cm:.1f} cm^-1")
print(f"  noise of R at its best width: {noise_R_off(wR, delta):.3e} bohr")
print(f"  noise-free bias of R at its best width: {bR_off:.3e} bohr")
for m in (3, 5, 9):
    print(f"equal total sampling, n={m}: best rms R {budget[m][0]:.3e} bohr, "
          f"omega {budget[m][1] * cm:.2f} cm^-1")
print("all assertions hold")
```

Printed output:

```
number of points n: 5
energy error sigma: 2.0e-05 hartree
proton mass: 1836.153 electron masses
H3+ minimum R0: 1.65280 bohr
energy at R0: -1.341542 hartree
|CCSD - full CI| at R0: 5.2e-11 hartree
k: 0.44926 hartree/bohr^2
g: -1.4022 hartree/bohr^3
h: 4.403 hartree/bohr^4
harmonic breathing frequency: 3433.0 cm^-1
A  = s_R*w: 5.6311e-05 bohr^2
B  = |bias_R|/w^2: 0.11054 bohr^-1
A' = (s_om/om)*w^2: 1.9037e-04 bohr^2
B' = |bias_om/om|/w^2: 0.11303 bohr^-2
best width for R, formula: 0.0712 bohr
best width for R, numerical search: 0.0712 bohr
  noise of R there: 7.914e-04 bohr
  bias of R there: 5.596e-04 bohr
  rms error of R, formula: 9.693e-04 bohr
  the same: 0.0513 pm
  sampled noise of R: 7.987e-04 bohr
  sampled bias of R: 5.649e-04 bohr
  s_kappa/k there: 0.0752
  k w^2/8 over sigma there: 14.2
best width for omega, formula: 0.2026 bohr
best width for omega, numerical search: 0.2023 bohr
  noise of omega there: 15.92 cm^-1
  bias of omega there: 15.92 cm^-1
  rms error of omega, formula: 22.52 cm^-1
  relative rms error of omega: 0.656 percent
  sampled noise of omega: 15.87 cm^-1
  sampled bias of omega: 15.97 cm^-1
  k w^2/8 over sigma there: 115.2
rms error of R at omega's width: 4.528e-03 bohr
rms error of omega at R's width: 129.0 cm^-1
linearised rms R at 0.5 x its best width: 1.589e-03 bohr
rms omega at 0.5 x its best width: 63.75 cm^-1
linearised rms R at 2.0 x its best width: 2.269e-03 bohr
rms omega at 2.0 x its best width: 64.44 cm^-1
width ratio for R when sigma falls 8-fold: 2.000
width ratio for omega when sigma falls 16-fold: 1.998
centring error delta: 0.010 bohr
  omega shift g*delta/(2k): -53.6 cm^-1
  noise of R at its best width: 1.092e-03 bohr
  noise-free bias of R at its best width: 4.036e-04 bohr
equal total sampling, n=3: best rms R 9.301e-04 bohr, omega 20.15 cm^-1
equal total sampling, n=5: best rms R 9.693e-04 bohr, omega 22.50 cm^-1
equal total sampling, n=9: best rms R 9.823e-04 bohr, omega 23.17 cm^-1
all assertions hold
```
